# Distance-dependent screening of ions in a Lorentzian nonlocal solvent: a program that tests the result

```python
"""Nonlocal screening of an ion in a Lorentzian solvent.

Result under test: for eps(k) = eps_inf + (eps_s-eps_inf)/(1+Lam^2 k^2)
the potential of a point charge q is q/(4 pi eps0 eps_eff(r) r), with
  1/eps_eff(r) = 1/eps_s + C exp(-r/ell),
  C = 1/eps_inf - 1/eps_s,   ell = Lam sqrt(eps_inf/eps_s).
eps_s: static bulk permittivity; eps_inf: electronic permittivity;
Lam: range of the response to the total field, and decay length of
  plane-averaged transverse polarization correlations;
ell: decay length of plane-averaged longitudinal polarization correlations.
Lengths in nm, wave numbers in 1/nm, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq

eps_s, eps_inf, Lam, T = 80.0, 2.0, 2.0, 300.0
chi = eps_s - eps_inf
C = 1/eps_inf - 1/eps_s
ell = Lam*np.sqrt(eps_inf/eps_s)
kT = sc.k*T/sc.e
coulomb = sc.e/(4*np.pi*sc.epsilon_0)*1e9      # e^2/(4 pi eps0), eV nm


def eps_k(k):
    return eps_inf + chi/(1 + (Lam*k)**2)


def inv_eff(r, es=eps_s, length=ell):
    return 1/es + (1/eps_inf - 1/es)*np.exp(-r/length)


def inv_field(r):
    return 1/eps_s + C*(1 + r/ell)*np.exp(-r/ell)


def inv_by_fourier(inverse_eps, r):
    """(2/pi) int sin(kr)/k * inverse_eps(k) dk by quadrature."""
    cut = 1/r
    low = quad(lambda k: r*np.sinc(k*r/np.pi)*inverse_eps(k), 0, cut,
               epsabs=1e-11, epsrel=1e-10, limit=300)[0]
    high = quad(lambda k: inverse_eps(k)/k, cut, np.inf, weight='sin',
                wvar=r, epsabs=1e-10, limlst=400, limit=300)[0]
    return 2/np.pi*(low + high)


def inv_numeric(r):
    return inv_by_fourier(lambda k: 1/eps_k(k), r)


# --- Potential: Fourier quadrature from the original eps(k)
distances = [0.3, 0.4, 0.6, 1.0, 2.0, 3.0]
numeric = np.array([inv_numeric(r) for r in distances])
fourier_error = np.max(np.abs(numeric*[1/inv_eff(r) for r in distances] - 1))
assert fourier_error < 1e-5
assert np.all(np.diff(numeric) < 0)
assert np.all(numeric > 1/eps_s) and np.all(numeric < 1/eps_inf)

# --- Same potential put into the real-space constitutive law:
# eps_inf*phi + chi*(Yukawa convolved with phi) must be the bare 1/r
law_error = 0.0
for r in (0.2, 0.4, 1.0, 3.0):
    def integrand(s):
        return inv_eff(s)*(np.exp(-abs(r-s)/Lam) - np.exp(-(r+s)/Lam))
    conv = (quad(integrand, 0, r, epsabs=1e-12)[0]
            + quad(integrand, r, r + 5*Lam, epsabs=1e-12)[0]
            + quad(integrand, r + 5*Lam, r + 40*Lam, epsabs=1e-12)[0])
    law_error = max(law_error,
                    abs(eps_inf*inv_eff(r) + chi*conv/(2*Lam) - 1))
assert law_error < 1e-7

# --- Limits and characteristic distances
r_small = 0.003
near = eps_inf*(1 + (1 - eps_inf/eps_s)*r_small/ell)
assert abs(1/inv_numeric(r_small)/near - 1) < 2e-4   # next order (r/ell)^2
r_half = ell*np.log(eps_s/eps_inf - 1)
r_95 = ell*np.log(19*(eps_s/eps_inf - 1))
assert abs(1/inv_numeric(r_half)/eps_s - 0.5) < 1e-5
assert abs(1/inv_numeric(r_95)/eps_s - 0.95) < 1e-5

# --- Field: five-point derivative of the quadrature potential
for r in (0.4, 1.0):
    h = 0.01

    def phi(x):
        return inv_numeric(x)/x
    slope = (phi(r-2*h) - 8*phi(r-h) + 8*phi(r+h) - phi(r+2*h))/(12*h)
    assert abs(-slope*r*r/inv_field(r) - 1) < 1e-4

# --- Fluctuations: 1D lattice of plane-averaged polarization, with the
# Coulomb energy of explicit polarization charge sheets
n_site, h = 600, 0.04
grad = np.zeros((n_site + 1, n_site))
index = np.arange(n_site)
grad[index, index] = 1/h
grad[index + 1, index] = -1/h
x_sheet = h*np.arange(n_site + 1)
green = -np.abs(x_sheet[:, None] - x_sheet[None, :])/(2*eps_inf)
short = (np.eye(n_site) + Lam**2*grad.T @ grad)/chi
corr_T = np.linalg.inv(short)
corr_L = np.linalg.inv(short + h*grad.T @ green @ grad)
mid, i1, i2 = n_site//2, 25, 75


def decay_length(corr):
    return (i2-i1)*h/np.log(corr[mid, mid+i1]/corr[mid, mid+i2])


range_L, range_T = decay_length(corr_L), decay_length(corr_T)
assert abs(range_L/ell - 1) < 5e-3      # lattice error (h/ell)^2/24
assert abs(range_T/Lam - 1) < 5e-3
for k in (0.0, 1.0, 3.0):
    spectrum = np.sum(corr_L[mid]*np.cos(k*h*(index - mid)))
    response = eps_inf**2*(1/eps_inf - 1/eps_k(k))
    assert abs(spectrum/response - 1) < 5e-3

# --- Ion cavity of radius a: minimize the radial polarization energy,
# u = r^2 P / (charge/4pi), with P free or clamped at the surface
a_ion, step, n_r = 0.15, 0.002, 4001
r_grid = a_ion + step*np.arange(n_r)
weight = np.full(n_r, step)
weight[[0, -1]] = step/2
r_mid = r_grid[:-1] + step/2
stiff = Lam**2/(chi*step*r_mid**2)
diag = weight/r_grid**2*(1/chi + 1/eps_inf)
diag[:-1] += stiff
diag[1:] += stiff
source = weight/(eps_inf*r_grid**2)


def minimize(first):
    band = np.zeros((3, n_r - first))
    band[0, 1:] = -stiff[first:]
    band[1] = diag[first:]
    band[2, :-1] = -stiff[first:]
    return np.r_[np.zeros(first), solve_banded((1, 1), band, source[first:])]


r0 = 0.4
j0 = int(round((r0 - a_ion)/step))


def cavity_inverse(u):
    """r0 times the potential at r0, integrated from the field."""
    field = (1 - u[j0:])/(eps_inf*r_grid[j0:]**2)
    return r0*(simpson(field, x=r_grid[j0:]) + 1/(eps_s*r_grid[-1]))


free_inv = cavity_inverse(minimize(0))
clamped_inv = cavity_inverse(minimize(1))
cavity_factor = np.exp(a_ion/ell)/(1 + a_ion/ell)
assert abs(free_inv*eps_s - 1) < 1e-4
assert abs(clamped_inv/(1/eps_s + C*cavity_factor*np.exp(-r0/ell)) - 1) < 1e-3

# --- Molecular packing: positive spectrum peaked at finite k
spacing = 0.3
Q, kap = 2*np.pi/spacing, 1/ell
b = (kap**2 - Q**2)/(2*kap*Q)


def packing_inverse_k(k):
    peak = (kap**2+Q**2)**2/(((k-Q)**2+kap**2)*((k+Q)**2+kap**2))
    return 1/eps_inf - C*peak


def packing_inv(r):
    return 1/eps_s + C*np.exp(-kap*r)*(np.cos(Q*r) + b*np.sin(Q*r))


for r in (0.3, 0.4, 0.55):
    assert abs(inv_by_fourier(packing_inverse_k, r) - packing_inv(r)) < 1e-5
amplitude = np.hypot(1, b)
critical_weight = 1/(1 + amplitude)
w_pack = 0.1
scan = np.linspace(0.3, 0.6, 301)
mixed = (1-w_pack)*inv_eff(scan) + w_pack*packing_inv(scan)
mixed_r0 = (1-w_pack)*inv_eff(r0) + w_pack*packing_inv(r0)

# --- Saturation: model polarization against full dipole alignment
to_uC = 100.0                                   # C/m^2 -> uC/cm^2


def polarization(r):
    displacement = sc.e/(4*np.pi*(r*1e-9)**2)
    return to_uC*displacement*(1 - eps_inf*inv_field(r))


P_limit = to_uC*(1 - eps_inf/eps_s)*sc.e/(8*np.pi*(ell*1e-9)**2)
P_scan = polarization(np.linspace(0.001, 3, 3000))
assert np.all(P_scan < P_limit) and abs(P_scan[0]/P_limit - 1) < 0.01
dipole_D, density = 2.5, 33.0
P_full = to_uC*density*1e27*dipole_D*1e-21/sc.c
P_pair = 2*polarization(r0/2)
aligned = P_pair/P_full
y = brentq(lambda t: 1/np.tanh(t) - 1/t - aligned, 1e-3, 100)
linear_loss = 1 - 3*aligned/y

# --- Salt in linear response, and a hot solvent
salt = 0.1
debye = 1e9*np.sqrt(sc.epsilon_0*eps_s*sc.k*T
                    / (2*sc.N_A*1000*salt*sc.e**2))
salt_inv = inv_by_fourier(
    lambda k: k*k/(k*k*eps_k(k) + eps_s/debye**2), r0)
eps_hot, T_hot = 56.0, 370.0
hot_same_ell = 1/inv_eff(r0, eps_hot, ell)
hot_same_Lam = 1/inv_eff(r0, eps_hot, Lam*np.sqrt(eps_inf/eps_hot))

# --- Distances where the attraction of opposite unit charges equals kT
bjerrum_bulk = coulomb/(eps_s*kT)
bjerrum_nonlocal = brentq(lambda r: coulomb*inv_eff(r)/r - kT, 0.1, 10)

print(f"eps_s = {eps_s:.0f}, eps_inf = {eps_inf:.0f}, Lambda = {Lam:.1f} nm,"
      f" T = {T:.0f} K")
print(f"kT = {kT:.5f} eV; e^2/(4 pi eps0) = {coulomb:.4f} eV nm")
print(f"C = 1/eps_inf - 1/eps_s = {C:.4f}")
print(f"ell = {ell:.4f} nm; Lambda/ell = {Lam/ell:.3f}")
print(f"lattice correlation range, longitudinal: {range_L:.4f} nm")
print(f"lattice correlation range, transverse: {range_T:.4f} nm")
print(f"largest relative error, Fourier test: {fourier_error:.1e}")
print(f"largest error, real-space law test: {law_error:.1e}")
print(f"eps_eff at r = ell: {1/inv_eff(ell):.3f}")
print(f"eps_eff at r = Lambda: {1/inv_eff(Lam):.2f}")
print(f"half of bulk eps_eff at r = {r_half:.3f} nm")
print(f"95% of bulk eps_eff at r = {r_95:.3f} nm")
print("r (nm) | eps_eff | eps_field | pair energy (eV) | bulk estimate (eV)")
for r in distances:
    print(f"{r:.1f} | {1/inv_eff(r):.3f} | {1/inv_field(r):.3f} | "
          f"{-coulomb*inv_eff(r)/r:.4f} | {-coulomb/(eps_s*r):.4f}")
print(f"pair at {r0} nm in kT: nonlocal {-coulomb*inv_eff(r0)/r0/kT:.2f},"
      f" bulk {-coulomb/(eps_s*r0)/kT:.2f}")
print(f"ratio nonlocal/bulk energy at {r0} nm: {eps_s*inv_eff(r0):.2f}")
print(f"eps(k=1/r) at r = {r0} nm: {eps_k(1/r0):.3f}")
print(f"field of one ion at {r0} nm: {10*coulomb*inv_field(r0)/r0**2:.1f}"
      f" MV/cm; bulk {10*coulomb/(eps_s*r0**2):.2f} MV/cm")
print(f"attraction = kT at: nonlocal {bjerrum_nonlocal:.3f} nm,"
      f" bulk {bjerrum_bulk:.3f} nm")
print(f"cavity radius {a_ion} nm; short-range factor {cavity_factor:.3f}")
print(f"eps_eff({r0} nm), P free at cavity, gradient energy from div P only: {1/free_inv:.2f}")
print(f"eps_eff({r0} nm), P clamped at cavity: {1/clamped_inv:.3f}")
print(f"packing period {spacing} nm: Q = {Q:.2f} 1/nm, b = {b:.3f}")
print(f"packing amplitude / Lorentzian amplitude: {amplitude:.3f}")
print(f"packing weight for equal amplitudes: {critical_weight:.3f}")
print(f"eps_eff({r0} nm) with packing weight {w_pack}: {1/mixed_r0:.2f}")
print(f"1/eps_eff range, 0.3-0.6 nm, weight {w_pack}: {mixed.min():.4f}"
      f" to {mixed.max():.4f}")
print(f"1/eps_eff({r0} nm): Lorentzian {inv_eff(r0):.4f},"
      f" pure packing {packing_inv(r0):.4f}")
print(f"largest one-ion polarization (r -> 0): {P_limit:.2f} uC/cm2")
print(f"rough dipole {dipole_D} D, density {density:.0f} per nm3:"
      f" full alignment {P_full:.1f} uC/cm2")
print(f"midpoint of {r0} nm pair: {P_pair:.2f} uC/cm2,"
      f" aligned fraction {aligned:.3f}")
print(f"Langevin loss of linear response there: {100*linear_loss:.1f} %")
print(f"salt {salt} mol/L: Debye length {debye:.3f} nm,"
      f" eps_eff({r0} nm) = {1/salt_inv:.3f}")
print(f"hot solvent, eps_s = {eps_hot:.0f} at {T_hot:.0f} K (rough):"
      f" eps_eff({r0} nm) =")
print(f"  {hot_same_ell:.3f} with ell kept, {hot_same_Lam:.3f}"
      f" with Lambda kept")
print("success")
```

Output:

```
eps_s = 80, eps_inf = 2, Lambda = 2.0 nm, T = 300 K
kT = 0.02585 eV; e^2/(4 pi eps0) = 1.4400 eV nm
C = 1/eps_inf - 1/eps_s = 0.4875
ell = 0.3162 nm; Lambda/ell = 6.325
lattice correlation range, longitudinal: 0.3164 nm
lattice correlation range, transverse: 1.9998 nm
largest relative error, Fourier test: 3.5e-12
largest error, real-space law test: 2.2e-16
eps_eff at r = ell: 5.213
eps_eff at r = Lambda: 74.77
half of bulk eps_eff at r = 1.159 nm
95% of bulk eps_eff at r = 2.090 nm
r (nm) | eps_eff | eps_field | pair energy (eV) | bulk estimate (eV)
0.3 | 4.968 | 2.629 | -0.9661 | -0.0600
0.4 | 6.662 | 3.085 | -0.5404 | -0.0450
0.6 | 11.681 | 4.458 | -0.2055 | -0.0300
1.0 | 30.179 | 10.164 | -0.0477 | -0.0180
2.0 | 74.775 | 52.916 | -0.0096 | -0.0090
3.0 | 79.764 | 77.593 | -0.0060 | -0.0060
pair at 0.4 nm in kT: nonlocal -20.90, bulk -1.74
ratio nonlocal/bulk energy at 0.4 nm: 12.01
eps(k=1/r) at r = 0.4 nm: 5.000
field of one ion at 0.4 nm: 29.2 MV/cm; bulk 1.12 MV/cm
attraction = kT at: nonlocal 1.238 nm, bulk 0.696 nm
cavity radius 0.15 nm; short-range factor 1.090
eps_eff(0.4 nm), P free at cavity, gradient energy from div P only: 80.00
eps_eff(0.4 nm), P clamped at cavity: 6.155
packing period 0.3 nm: Q = 20.94 1/nm, b = -3.236
packing amplitude / Lorentzian amplitude: 3.387
packing weight for equal amplitudes: 0.228
eps_eff(0.4 nm) with packing weight 0.1: 11.00
1/eps_eff range, 0.3-0.6 nm, weight 0.1: 0.0856 to 0.2013
1/eps_eff(0.4 nm): Lorentzian 0.1501, pure packing -0.4419
largest one-ion polarization (r -> 0): 6.22 uC/cm2
rough dipole 2.5 D, density 33 per nm3: full alignment 27.5 uC/cm2
midpoint of 0.4 nm pair: 8.25 uC/cm2, aligned fraction 0.300
Langevin loss of linear response there: 5.6 %
salt 0.1 mol/L: Debye length 0.974 nm, eps_eff(0.4 nm) = 35.289
hot solvent, eps_s = 56 at 370 K (rough): eps_eff(0.4 nm) =
  6.496 with ell kept, 5.400 with Lambda kept
success
```
